# Permanent Dipoles Couple Without Retardation, and When Rotation Restores It: a numerical check

```python
"""
Result under test: a permanent dipole exchanges photons only at zero frequency,
so two fixed dipoles couple by V = [muA.muB - 3 (muA.n)(muB.n)] / R^3 at every R,
and induction is -1/2 E.alpha(0).E with the static dipole field E at every R.
Fluctuating (transition) dipoles sample imaginary frequencies xi and are retarded.
Hartree atomic units, 4 pi eps0 = 1.  Symbols: R distance, n unit vector along R
(the z axis), c speed of light, mu dipole, alpha polarizability, kT thermal energy,
G(i xi) field tensor: field at B = G . dipole at A, B_rot rotational constant.
Example: two LiF molecules, RHF and time-dependent Hartree-Fock, 6-311++G**.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, ao2mo, lib

lib.num_threads(1)
c = 1.0 / const.fine_structure
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
temperature = 300.0
kT = const.k * temperature / hartree
legendre = np.polynomial.legendre.leggauss


# ---------- field tensor from the photon modes ----------
def mode_tensor(xi, R, eps=0.08):
    """Sum over photon modes with explicit polarization vectors.
    The regulator exp(-eps^2 (k^2 R^2 + xi^2 R^2/c^2)) tends to 1 for eps -> 0;
    away from the source its effect is exponentially small."""
    t, wt = legendre(400)
    y, wy = 40.0 * (t + 1), 40.0 * wt
    u, wu = legendre(200)
    phi = 2 * np.pi * np.arange(8) / 8
    k = y / R
    omega = c * k
    coupling_squared = 2 * np.pi * omega
    propagator = 2 * omega / (omega**2 + xi**2)
    regulator = np.exp(-eps**2 * (y**2 + (xi * R / c)**2))
    radial = wy / R * k**2 * coupling_squared * propagator * regulator
    angular = wu * (radial @ np.cos(np.outer(y, u)))
    U, P = np.meshgrid(u, phi, indexing="ij")
    e1 = np.array([U * np.cos(P), U * np.sin(P), -np.sqrt(1 - U**2)])
    e2 = np.array([-np.sin(P), np.cos(P), 0 * P])
    pol = np.einsum("iup,jup->uij", e1, e1) + np.einsum("iup,jup->uij", e2, e2)
    pol *= 2 * np.pi / 8
    return np.einsum("u,uij->ij", angular, pol) / (2 * np.pi)**3


def closed_tensor(xi, R):
    x = xi * R / c
    nn = np.diag([0.0, 0.0, 1.0])
    one = np.eye(3)
    return -np.exp(-x) / R**3 * ((one - 3 * nn) * (1 + x) + (one - nn) * x**2)


static_scaled = np.diag([-1.0, -1.0, 2.0])
mode_results = []
for R in (10.0, 1.0e3, 1.0e5):
    G = mode_tensor(0.0, R) * R**3
    assert np.allclose(G, static_scaled, atol=1e-7)
    mode_results.append((R, G[2, 2], G[0, 0]))
xi_test, R_test = 0.3, 1000.0
G_retarded = mode_tensor(xi_test, R_test) * R_test**3
assert np.allclose(G_retarded, closed_tensor(xi_test, R_test) * R_test**3, atol=1e-7)


# ---------- diagonalization of molecules plus two photon modes ----------
mode_freq = np.array([0.4, 2.0])
gA, gB = np.array([0.3, 0.5]), np.array([0.25, 0.6])
gapA, gapB = 0.7, 1.0
n_fock = 7


def molecule(gap):
    """gap None: permanent unit dipole; otherwise a two-level transition dipole."""
    if gap is None:
        return np.zeros((1, 1)), np.ones((1, 1))
    return np.diag([0.0, gap]), np.array([[0.0, 1.0], [1.0, 0.0]])


def product(*factors):
    out = np.ones((1, 1))
    for factor in factors:
        out = np.kron(out, factor)
    return out


def interaction_coefficient(gap_a, gap_b, order):
    hA, dA = molecule(gap_a)
    hB, dB = molecule(gap_b)
    iA, iB, iF = np.eye(len(hA)), np.eye(len(hB)), np.eye(n_fock)
    lower = np.diag(np.sqrt(np.arange(1, n_fock)), 1)
    q, number = lower + lower.T, lower.T @ lower
    H0 = product(hA, iB, iF, iF) + product(iA, hB, iF, iF)
    H0 += mode_freq[0] * product(iA, iB, number, iF)
    H0 += mode_freq[1] * product(iA, iB, iF, number)
    WA = gA[0] * product(dA, iB, q, iF) + gA[1] * product(dA, iB, iF, q)
    WB = gB[0] * product(iA, dB, q, iF) + gB[1] * product(iA, dB, iF, q)

    def energy(a, b):
        return np.linalg.eigvalsh(H0 + a * WA + b * WB)[0]

    def coefficient(s):
        mixed = energy(s, s) - energy(s, 0) - energy(0, s) + energy(0, 0)
        return mixed / s**order
    return (4 * coefficient(0.02) - coefficient(0.04)) / 3


def model_G(xi):
    return sum(2 * a * b * w / (w**2 + xi**2) for a, b, w in zip(gA, gB, mode_freq))


t, wt = legendre(200)
xi_grid = (1 + t) / (1 - t)
xi_weight = wt * 2 / (1 - t)**2
alpha_product = (2 * gapA / (gapA**2 + xi_grid**2)) * (2 * gapB / (gapB**2 + xi_grid**2))
formula_exchange = -model_G(0.0)
formula_induction = -0.5 * (2 / gapB) * model_G(0.0)**2
formula_dispersion = -np.sum(xi_weight * alpha_product * model_G(xi_grid)**2) / (2 * np.pi)
diag_exchange = interaction_coefficient(None, None, 2)
diag_induction = interaction_coefficient(None, gapB, 4)
diag_dispersion = interaction_coefficient(gapA, gapB, 4)
for found, expected in ((diag_exchange, formula_exchange),
                        (diag_induction, formula_induction),
                        (diag_dispersion, formula_dispersion)):
    assert abs(found / expected - 1) < 2e-4


# ---------- LiF: bond length, dipole, dynamic polarizability ----------
def build(bond):
    return gto.M(atom=[["Li", (0, 0, 0)], ["F", (0, 0, bond)]], unit="Bohr",
                 basis="6-311++g**", verbose=0)


def run_scf(mol, field=(0.0, 0.0, 0.0)):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    field = np.array(field)
    h = mf.get_hcore() + np.einsum("x,xij->ij", field, mol.intor("int1e_r"))
    mf.get_hcore = lambda *args: h
    electronic = mf.kernel()
    assert mf.converged
    return mf, electronic - field @ (mol.atom_charges() @ mol.atom_coords())


bond = minimize_scalar(lambda r: run_scf(build(r))[1], bounds=(2.6, 3.4),
                       method="bounded", options={"xatol": 1e-4}).x
assert 2.65 < bond < 3.35
mol = build(bond)
mf, E0 = run_scf(mol)
mu = np.linalg.norm(mf.dip_moment(unit="AU", verbose=0))

C, eps_mo = mf.mo_coeff, mf.mo_energy
nmo, nocc = C.shape[1], mol.nelectron // 2
nvir = nmo - nocc
eri = ao2mo.restore(1, ao2mo.kernel(mol, C), nmo)
o, v = slice(0, nocc), slice(nocc, nmo)
iajb = eri[o, v, o, v]
ijab = eri[o, o, v, v].transpose(0, 2, 1, 3)
ibja = iajb.transpose(0, 3, 2, 1)
dim = nocc * nvir
gaps = np.diag((eps_mo[None, v] - eps_mo[o, None]).ravel())
A_plus_B = gaps + (4 * iajb - ijab - ibja).reshape(dim, dim)
A_minus_B = gaps + (ibja - ijab).reshape(dim, dim)
val, vec = np.linalg.eigh(A_minus_B)
assert val[0] > 0
root = (vec * np.sqrt(val)) @ vec.T
omega_sq, Z = np.linalg.eigh(root @ A_plus_B @ root)
assert omega_sq[0] > 0
d = np.einsum("xpq,pi,qa->xia", mol.intor("int1e_r"), C[:, o], C[:, v]).reshape(3, dim)
strength_xyz = 4 * (d @ root @ Z)**2
alpha_xyz = (strength_xyz / omega_sq).sum(axis=1)
strength = strength_xyz.mean(axis=0)
alpha0 = alpha_xyz.mean()

F = 0.002
Ez_plus, Ez_minus = run_scf(mol, (0, 0, F))[1], run_scf(mol, (0, 0, -F))[1]
Ex_plus = run_scf(mol, (F, 0, 0))[1]
mu_field = abs(Ez_plus - Ez_minus) / (2 * F)
alpha_zz_field = -(Ez_plus + Ez_minus - 2 * E0) / F**2
alpha_xx_field = -2 * (Ex_plus - E0) / F**2
assert abs(mu_field / mu - 1) < 1e-3
assert abs(alpha_zz_field / alpha_xyz[2] - 1) < 5e-3
assert abs(alpha_xx_field / alpha_xyz[0] - 1) < 5e-3


def alpha_electronic(xi):
    xi = np.atleast_1d(xi)
    return (strength / (omega_sq + xi[:, None]**2)).sum(axis=1)


# ---------- pair energies of fluctuating isotropic dipoles ----------
def trace_G_squared(xi, R):
    x = xi * R / c
    return 2 * np.exp(-2 * x) * (3 + 6*x + 5*x**2 + 2*x**3 + x**4) / R**6


for R in (10.0, 800.0):
    G = mode_tensor(0.2, R)
    assert abs(np.trace(G @ G) / trace_G_squared(0.2, R) - 1) < 1e-6


def ground_energy(alpha, scale, R):
    s = min(scale, c / R)
    xi = s * xi_grid
    return -np.sum(s * xi_weight * alpha(xi)**2 * trace_G_squared(xi, R)) / (2 * np.pi)


def thermal_energy(alpha, R, terms=3000):
    xi = 2 * np.pi * kT * np.arange(terms)
    weight = np.ones(terms)
    weight[0] = 0.5
    return -kT * np.sum(weight * alpha(xi)**2 * trace_G_squared(xi, R))


def exponent(energy, R):
    return np.log(energy(1.01 * R) / energy(R / 1.01)) / (2 * np.log(1.01))


def dispersion(R):
    return ground_energy(alpha_electronic, 0.5, R)


C6 = 3 / np.pi * np.sum(0.5 * xi_weight * alpha_electronic(0.5 * xi_grid)**2)
# independent C6: double sum over excitation energies
w_n = np.sqrt(omega_sq)
pair_sum = 1.5 * np.sum(np.outer(strength, strength)
                        / (np.outer(w_n, w_n) * (w_n[:, None] + w_n[None, :])))
assert abs(C6 / pair_sum - 1) < 1e-6
assert abs(dispersion(1.0) / (-C6) - 1) < 1e-2
far = 1.0e6
assert abs(dispersion(far) / (-23 * c * alpha0**2 / (4 * np.pi * far**7)) - 1) < 1e-4
crossover = 23 * c * alpha0**2 / (4 * np.pi * C6)
thermal_ratio = thermal_energy(alpha_electronic, 5000.0) / dispersion(5000.0)
assert abs(thermal_ratio - 1) < 1e-2


# ---------- orientation averages of the static coupling ----------
def keesom(R):
    return -mu**4 / (3 * kT * R**6)


def induction(R):
    return -2 * mu**2 * alpha0 / R**6


R0 = 50.0
u, wu = legendre(20)
phi = 2 * np.pi * np.arange(16) / 16
c1, c2, ph = np.meshgrid(u, u, phi, indexing="ij")
weight = np.einsum("i,j,k->ijk", wu / 2, wu / 2, np.ones(16) / 16)
V = mu**2 / R0**3 * (np.sqrt((1 - c1**2) * (1 - c2**2)) * np.cos(ph) - 2 * c1 * c2)
keesom_numeric = -kT * np.log1p(np.sum(weight * np.expm1(-V / kT)))
assert abs(keesom_numeric / keesom(R0) - 1) < 5e-3
field_squared = mu**2 * (1 + 3 * c1**2) / R0**6
anisotropy = alpha_xyz[2] - alpha_xyz[0]
one_way = -0.5 * np.sum(weight * (alpha_xyz[0] * field_squared + anisotropy * V**2 / mu**2))
assert abs(2 * one_way / induction(R0) - 1) < 1e-8

# ---------- quantum rotors: hot, and in the ground state ----------
masses = mol.atom_mass_list(isotope_avg=True) * const.atomic_mass / const.m_e
B_rot = 1 / (2 * masses.prod() / masses.sum() * bond**2)
J = np.arange(250)
population = (2 * J + 1) * np.exp(-B_rot * J * (J + 1) / kT)
population /= population.sum()


def alpha_hot_rotor(xi):
    xi = np.atleast_1d(xi)[:, None]
    up, down = 2 * B_rot * (J + 1), 2 * B_rot * J
    rising = (J + 1) * up / (up**2 + xi**2)
    falling = J * down / np.where(J > 0, down**2 + xi**2, 1.0)
    return 2 * mu**2 / 3 * ((rising - falling) * population / (2 * J + 1)).sum(axis=1)


hot_distances = (1.0e3, 1.0e5, 1.0e8)
hot_ratios = [thermal_energy(alpha_hot_rotor, R) / keesom(R) for R in hot_distances]
assert all(abs(r - 1) < 1e-2 for r in hot_ratios)

rot_quantum = 2 * B_rot
rot_length = c / rot_quantum


def alpha_cold_rotor(xi):
    return 2 * mu**2 / 3 * rot_quantum / (rot_quantum**2 + xi**2)


def cold_pair(R):
    return ground_energy(alpha_cold_rotor, rot_quantum, R)


def cold_near(R):
    return -mu**4 / (6 * B_rot * R**6)


cold_factors = (0.01, 1.0, 100.0)
cold_rows = [(f, cold_pair(f * rot_length) / cold_near(f * rot_length),
              exponent(cold_pair, f * rot_length)) for f in cold_factors]
assert abs(cold_rows[0][1] - 1) < 1e-2
assert abs(cold_rows[0][2] + 6) < 2e-2 and abs(cold_rows[2][2] + 7) < 2e-2

# ---------- printed results ----------
print(f"speed of light c = {c:.3f} a.u.")
print(f"kT at {temperature:.0f} K = {kT:.4e} Eh")
print("Photon-mode sum at xi = 0, times R^3 (static: 2, -1):")
for R, par, perp in mode_results:
    print(f"  R = {R:.0e} bohr: parallel {par:.6f}, perpendicular {perp:.6f}")
print(f"Same at xi = {xi_test} Eh, R = {R_test:.0f} bohr:"
      f" {G_retarded[2, 2]:.5f}, {G_retarded[0, 0]:.5f}")
print("Two-mode model, diagonalization / formula (model units):")
print(f"  permanent-permanent  {diag_exchange:.5f} / {formula_exchange:.5f}")
print(f"  permanent-transition {diag_induction:.5f} / {formula_induction:.5f}")
print(f"  transition-transition {diag_dispersion:.5f} / {formula_dispersion:.5f}")
print(f"LiF bond length = {bond:.3f} bohr")
print(f"LiF dipole = {mu:.4f} e bohr (finite field {mu_field:.4f})")
print(f"alpha parallel = {alpha_xyz[2]:.3f} bohr^3 (finite field {alpha_zz_field:.3f})")
print(f"alpha perpendicular = {alpha_xyz[0]:.3f} bohr^3 (finite field {alpha_xx_field:.3f})")
print(f"alpha mean = {alpha0:.3f} bohr^3")
print(f"dispersion C6 = {C6:.2f} Eh bohr^6")
print(f"dispersion crossover = {crossover:.0f} bohr = {crossover * bohr * 1e9:.1f} nm")
print("Energies in Eh: head-to-tail, Keesom, induction, dispersion")
for R in (50.0, 500.0, 5000.0):
    print(f"  R = {R:.0f} bohr: {-2 * mu**2 / R**3:.3e}, {keesom(R):.3e},"
          f" {induction(R):.3e}, {dispersion(R):.3e}")
print("Dispersion / London value, and local power of R:")
for R in (50.0, 500.0, 5000.0):
    print(f"  R = {R:.0f} bohr: {dispersion(R) / (-C6 / R**6):.4f},"
          f" {exponent(dispersion, R):.3f}")
print(f"dispersion 300 K / 0 K at 5000 bohr = {thermal_ratio:.5f}")
print(f"mu^2/(R^3 kT) at 50 bohr = {mu**2 / R0**3 / kT:.4f}")
print(f"Keesom quadrature / formula at 50 bohr = {keesom_numeric / keesom(R0):.5f}")
print(f"head-to-tail at 50 bohr = {-2 * mu**2 / R0**3 * hartree / const.e * 1e3:.3f} meV")
print(f"rotational constant B_rot = {B_rot:.3e} Eh, B_rot/kT = {B_rot / kT:.5f}")
print("Quantum rotors at 300 K with retarded photons / Keesom:")
for R, ratio in zip(hot_distances, hot_ratios):
    print(f"  R = {R:.0e} bohr: {ratio:.5f}")
print(f"c/(2 B_rot) = {rot_length:.3e} bohr = {rot_length * bohr * 1e3:.3f} mm")
print("Ground-state rotors at 0 K: R 2B_rot/c, energy / R^-6 law, local power:")
for factor, ratio, power in cold_rows:
    print(f"  {factor:g}: {ratio:.5f}, {power:.3f}")
print("PASS")
```

Printed output:

```
speed of light c = 137.036 a.u.
kT at 300 K = 9.5004e-04 Eh
Photon-mode sum at xi = 0, times R^3 (static: 2, -1):
  R = 1e+01 bohr: parallel 2.000000, perpendicular -1.000000
  R = 1e+03 bohr: parallel 2.000000, perpendicular -1.000000
  R = 1e+05 bohr: parallel 2.000000, perpendicular -1.000000
Same at xi = 0.3 Eh, R = 1000 bohr: 0.71442, -0.89401
Two-mode model, diagonalization / formula (model units):
  permanent-permanent  -0.67500 / -0.67500
  permanent-transition -0.45563 / -0.45562
  transition-transition -0.14822 / -0.14822
LiF bond length = 2.978 bohr
LiF dipole = 2.6176 e bohr (finite field 2.6175)
alpha parallel = 6.583 bohr^3 (finite field 6.583)
alpha perpendicular = 5.171 bohr^3 (finite field 5.171)
alpha mean = 5.642 bohr^3
dispersion C6 = 15.39 Eh bohr^6
dispersion crossover = 519 bohr = 27.4 nm
Energies in Eh: head-to-tail, Keesom, induction, dispersion
  R = 50 bohr: -1.096e-04, -1.054e-06, -4.948e-09, -9.526e-10
  R = 500 bohr: -1.096e-07, -1.054e-12, -4.948e-15, -5.951e-16
  R = 5000 bohr: -1.096e-10, -1.054e-18, -4.948e-21, -1.005e-22
Dispersion / London value, and local power of R:
  R = 50 bohr: 0.9671, -6.049
  R = 500 bohr: 0.6042, -6.462
  R = 5000 bohr: 0.1020, -6.968
dispersion 300 K / 0 K at 5000 bohr = 1.00000
mu^2/(R^3 kT) at 50 bohr = 0.0577
Keesom quadrature / formula at 50 bohr = 0.99984
head-to-tail at 50 bohr = -2.983 meV
rotational constant B_rot = 6.085e-06 Eh, B_rot/kT = 0.00641
Quantum rotors at 300 K with retarded photons / Keesom:
  R = 1e+03 bohr: 0.99574
  R = 1e+05 bohr: 0.99574
  R = 1e+08 bohr: 0.99574
c/(2 B_rot) = 1.126e+07 bohr = 0.596 mm
Ground-state rotors at 0 K: R 2B_rot/c, energy / R^-6 law, local power:
  0.01: 0.99997, -6.000
  1: 0.86836, -6.199
  100: 0.02439, -6.999
PASS
```
